# Reciprocal lattices of c(4×2) and p(2×2) on Si(001): a program that tests the result

```python
"""Spots of buckled-dimer Si(001): p(2x2) against c(4x2).

Result under test, with spots (qx, qy) in units of b = 2 pi / a_s:
  p(2x2): (h/2, k/2), with (0, half-odd) extinguished by a glide line;
  c(4x2): (h/4, k/2) with h + k even.
Hence (1/4, 1/2) marks c(4x2) and (1/2, 1/2) marks p(2x2).
x is along the dimer bond, y along the dimer row, z out of the surface.
a_s is the side of the 1x1 mesh. Lengths are in nm, wave numbers in 1/nm.
Sets of spots are stored as integers (8 qx, 8 qy).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq

# Rough typical inputs
bulk_a = 0.543            # cubic lattice constant of silicon
dimer_length = 0.235
buckling = 0.070          # height difference within a dimer
energy_ev = 50.0
temperature = 80.0
mean_free_path = 0.5      # inelastic, for intensity
phase_shift = 1.0         # s-wave, rad
debye_temperature = 400.0
silicon_mass_u = 28.09
coupling_row = 25.0       # J, meV, between neighbours in one row
coupling_across = 1.0     # K, meV, between neighbouring rows

a_s = bulk_a / np.sqrt(2)
b = 2 * np.pi / a_s
energy_j = energy_ev * const.e
k = np.sqrt(2 * const.m_e * energy_j) / const.hbar * 1e-9
projection = np.sqrt(dimer_length**2 - buckling**2)
cells = {"p(2x2)": np.array([[2, 0], [0, 2]]),
         "c(4x2)": np.array([[2, 1], [2, -1]])}


def sign(pattern, m, n):
    """Buckling sign of dimer n in row m."""
    return (-1)**n if pattern == "p(2x2)" else (-1)**(m + n)


def slab(pattern, nx, ny, height=buckling):
    """Atoms of the dimer layer and three bulk-like layers, and depths."""
    atoms, depth = [], []
    width = np.sqrt(dimer_length**2 - height**2)
    for m in range(nx // 2):
        for n in range(ny):
            s = sign(pattern, m, n)
            for side in (-1, 1):
                atoms.append((2*m*a_s + side*width/2, n*a_s,
                              side*s*height/2))
                depth.append(0.0)
    for layer, (ox, oy) in enumerate([(.5, .5), (0, .5), (0, 0)], 1):
        for i in range(nx):
            for j in range(ny):
                z = layer * bulk_a / 4
                atoms.append(((i+ox)*a_s, (j+oy)*a_s, -z))
                depth.append(z)
    return np.array(atoms), np.array(depth)


def beams(spot, tilt=(0.0, 0.0)):
    """Incident and outgoing wave vectors; tilt in degrees along x or y."""
    par = k * np.sin(np.radians(tilt))
    out = par + b * np.array(spot)
    return (np.array([*par, -np.sqrt(k*k - par @ par)]),
            np.array([*out, np.sqrt(k*k - out @ out)]))


def leg_waves(atoms, depth, k_in, k_out):
    loss_in = depth * k / (2 * mean_free_path * abs(k_in[2]))
    loss_out = depth * k / (2 * mean_free_path * k_out[2])
    return (np.exp(1j * atoms @ k_in - loss_in),
            np.exp(-1j * atoms @ k_out - loss_out))


def single_sum(pattern, spot, height=buckling):
    """Kinematic amplitude per dimer from an 8x8 supercell."""
    atoms, depth = slab(pattern, 8, 8, height)
    wave_in, wave_out = leg_waves(atoms, depth, *beams(spot))
    return np.sum(wave_in * wave_out) / 32


# Reciprocal lattices: inverse matrix against the selection rules
def allowed(pattern, qx8, qy8):
    if pattern == "p(2x2)":
        return qx8 % 4 == 0 and qy8 % 4 == 0
    return qx8 % 2 == 0 and qy8 % 4 == 0 and (qx8//2 + qy8//4) % 2 == 0


window = [(i, j) for i in range(-8, 9) for j in range(-8, 9)]
reciprocal, visible, area = {}, {}, {}
for name, cell in cells.items():
    area[name] = abs(np.linalg.det(cell))
    reciprocal[name] = np.linalg.inv(cell).T
    generated = set()
    for i in range(-12, 13):
        for j in range(-12, 13):
            point = 8 * (np.array([i, j]) @ reciprocal[name])
            generated.add(tuple(int(v) for v in np.rint(point)))
    rule = {q for q in window if allowed(name, *q)}
    assert generated & set(window) == rule

    # Translations that leave the buckling pattern unchanged
    site = np.zeros((8, 8), int)
    for m in range(4):
        for n in range(8):
            site[2*m, n] = sign(name, m, n)
    found = {(i, j) for i in range(8) for j in range(8)
             if np.array_equal(np.roll(site, (i, j), (0, 1)), site)}
    lattice = {tuple(int(v) for v in (np.array([i, j]) @ cell) % 8)
               for i in range(8) for j in range(8)}
    assert found == lattice
    assert abs(64 / len(found) - area[name]) < 1e-12

    # Spots found by summing over atoms at every multiple of 1/8
    visible[name] = {q for q in window
                     if abs(single_sum(name, np.array(q)/8)) > 1e-8}
    if name == "p(2x2)":
        rule = {q for q in rule if not (q[0] == 0 and q[1] % 8 == 4)}
    assert visible[name] == rule

c_spots, p_spots = visible["c(4x2)"], visible["p(2x2)"]
assert all(q[0] % 4 == 2 for q in c_spots - p_spots)
assert (2, 4) in c_spots - p_spots and (4, 4) in p_spots - c_spots

# Two kinds of terrace, turned by 90 degrees
c_two = c_spots | {(-y, x) for x, y in c_spots}
p_two = p_spots | {(-y, x) for x, y in p_spots}
assert (0, 4) in c_two and (0, 4) in p_two
assert c_two - p_two == {q for q in c_two if q[0] % 4 or q[1] % 4}
assert p_two - c_two == {q for q in window
                         if q[0] % 8 == 4 and q[1] % 8 == 4}

# Dimer amplitude, flat dimers and flipping dimers
quarter, half_half, common = (.25, .5), (.5, .5), (.5, 0.)
for name, spot in (("c(4x2)", quarter), ("p(2x2)", half_half)):
    k_in, k_out = beams(spot)
    q = k_out - k_in
    formula = 2*np.sin(q[0]*projection/2)*np.sin(q[2]*buckling/2)
    assert abs(abs(single_sum(name, spot)) - abs(formula)) < 1e-10
    assert abs(single_sum(name, spot, 0.0)) < 1e-10
    flipped = single_sum(name, spot, -buckling)
    assert abs(single_sum(name, spot) + flipped) < 1e-10
    q = np.subtract(*beams(common)[::-1])
    formula = 2*np.cos(q[0]*projection/2)*np.cos(q[2]*buckling/2)
    assert abs(abs(single_sum(name, common)) - abs(formula)) < 1e-10


# Double scattering with s-wave atoms
def scatter(pattern, spot, tilt=(0.0, 0.0)):
    """Single and double scattering amplitudes of a 4x2 cell."""
    atoms, depth = slab(pattern, 4, 2)
    k_in, k_out = beams(spot, tilt)
    shifts = np.array([(4*i*a_s, 2*j*a_s, 0.0)
                       for i in range(-9, 10) for j in range(-17, 18)])
    others = (shifts[:, None, :] + atoms[None, :, :]).reshape(-1, 3)
    other_depth = np.tile(depth, len(shifts))
    wave_in, wave_out = leg_waves(atoms, depth, k_in, k_out)
    first_wave, _ = leg_waves(others, other_depth, k_in, k_out)
    f = np.exp(1j * phase_shift) * np.sin(phase_shift) / k
    second = 0j
    for atom, out in zip(atoms, wave_out):
        delta = others - atom
        r = np.linalg.norm(delta, axis=1)
        keep = (r > 1e-6) & (np.hypot(delta[:, 0], delta[:, 1]) < 11.03)
        r = r[keep]
        path = np.exp((1j*k - 1/(2*mean_free_path)) * r) / r
        second += out * np.sum(path * first_wave[keep])
    return f * np.sum(wave_in * wave_out), f * f * second


quarter_1, quarter_2 = scatter("c(4x2)", quarter)
half_1, half_2 = scatter("p(2x2)", half_half)
glide_spot = (0.0, .5)
normal_1, normal_2 = scatter("p(2x2)", glide_spot)
along_y_1, along_y_2 = scatter("p(2x2)", glide_spot, (0.0, 5.0))
along_x_1, along_x_2 = scatter("p(2x2)", glide_spot, (5.0, 0.0))
scale = abs(half_2)
for amplitude in (normal_1, normal_2, along_y_1, along_y_2, along_x_1):
    assert abs(amplitude) < 1e-6 * scale
assert abs(along_x_2) > 1e-3 * scale
tilted_half = sum(scatter("p(2x2)", half_half, (5.0, 0.0)))
glide_leak = abs(along_x_1 + along_x_2)**2 / abs(tilted_half)**2


# Emission angles, checked by the phase between equivalent atoms
def angle(spot):
    return np.degrees(np.arcsin(b * np.hypot(*spot) / k))


wavelength = const.h / np.sqrt(2*const.m_e*energy_j) * 1e9
for name, spot in (("c(4x2)", quarter), ("p(2x2)", half_half)):
    direction = np.array(spot) / np.hypot(*spot)
    for vector in cells[name]:
        path = a_s * vector @ direction * np.sin(np.radians(angle(spot)))
        assert abs(path/wavelength - round(path/wavelength)) < 1e-9

# Width of a spot from a finite domain
periods = 13
domain = periods * 2 * a_s


def excess_over_half(dq):
    total = np.sum(np.exp(1j * dq * 2 * a_s * np.arange(periods)))
    return abs(total)**2 / periods**2 - 0.5


spot_width = 2 * brentq(excess_over_half, 0.0, 2*np.pi/domain)

# Thermal vibration: Debye spectrum, one Cartesian component
omega_d = const.k * debye_temperature / const.hbar
mass = silicon_mass_u * const.atomic_mass
ratio = debye_temperature / (2 * temperature)
integral = quad(lambda x: x / np.tanh(ratio*x) if x > 0 else 1/ratio,
                0, 1)[0]
mean_square = 3*const.hbar/(2*mass*omega_d) * integral * 1e18
k_in, k_out = beams(quarter)
transfer = np.linalg.norm(k_out - k_in)
vibration_factor = np.exp(-transfer**2 * mean_square)


# Reversed dimers in one row between frozen neighbouring rows
def reversed_dilute(temp):
    kt = const.k * temp / const.e * 1000
    x = np.exp(-4 * coupling_across / kt)
    return np.exp(-4 * coupling_row / kt) * x / (1-x)**2


def reversed_transfer(temp):
    kt = const.k * temp / const.e * 1000
    field = 2 * coupling_across / kt
    mix = np.exp(-2 * coupling_row / kt)
    matrix = np.array([[np.exp(field), mix], [mix, np.exp(-field)]])
    return np.linalg.eigh(matrix)[1][1, -1]**2


assert abs(reversed_dilute(80.)/reversed_transfer(80.) - 1) < 1e-3
assert reversed_dilute(300.) > 0.5

# Relativistic wavelength
rest = const.m_e * const.c**2
relativistic_shift = 1 - 1/np.sqrt(1 + energy_j/(2*rest))


def show(points):
    chosen = sorted(q for q in points if min(q) >= 0 and max(q) < 8)
    return " ".join(f"({x/8:g},{y/8:g})" for x, y in chosen)


print(f"Bulk lattice constant: {bulk_a:.3f} nm")
print(f"1x1 mesh side a_s: {a_s:.4f} nm")
print(f"b = 2 pi/a_s: {b:.3f} 1/nm")
for name in cells:
    v = reciprocal[name]
    print(f"{name} cell area: {area[name]:.0f} a_s^2 = "
          f"{area[name]*a_s**2:.4f} nm^2")
    print(f"{name} reciprocal vectors (b): ({v[0,0]:g},{v[0,1]:g}) "
          f"({v[1,0]:g},{v[1,1]:g})")
    print(f"{name} visible, 0<=q<1 (b): {show(visible[name])}")
    dimers = area[name] / 2
    print(f"{name} dimers per cell: {dimers:.0f}; "
          f"dangling electrons: {dimers*2*(4-2-1):.0f}")
print(f"Two terraces, c(4x2) (b): {show(c_two)}")
print(f"Two terraces, p(2x2) (b): {show(p_two)}")
print(f"Dimer length: {dimer_length:.3f} nm")
print(f"Buckling height: {buckling:.3f} nm")
print(f"Projected dimer length: {projection:.4f} nm")
print(f"Electron energy: {energy_ev:.0f} eV")
print(f"Electron wave number k: {k:.2f} 1/nm")
print(f"Electron wavelength: {wavelength:.4f} nm")
for label, name, spot in (("(1/4,1/2)", "c(4x2)", quarter),
                          ("(1/2,1/2)", "p(2x2)", half_half),
                          ("(1/2,0)", "c(4x2)", common)):
    print(f"{label} |g|: {b*np.hypot(*spot):.3f} 1/nm; "
          f"angle: {angle(spot):.2f} deg")
    print(f"{label} {name} kinematic |F|^2 per dimer: "
          f"{abs(single_sum(name, spot))**2:.3f} (one atom = 1)")
print(f"Model s-wave phase shift: {phase_shift:.1f} rad")
print(f"Inelastic mean free path: {mean_free_path:.1f} nm")
print(f"Double/single amplitude, c (1/4,1/2): "
      f"{abs(quarter_2/quarter_1):.2f}")
print(f"Double/single amplitude, p (1/2,1/2): {abs(half_2/half_1):.2f}")
print(f"p (0,1/2)/(1/2,1/2) intensity, 5 deg x-tilt (nonzero, but size not converged): {glide_leak:.3f}")
print(f"Domain width: {domain:.2f} nm")
print(f"Spot full width at half maximum: {spot_width:.3f} 1/nm")
print(f"Separation (1/4,1/2) to (1/2,1/2): {b/4:.3f} 1/nm")
print(f"Temperature: {temperature:.0f} K")
print(f"Model Debye temperature: {debye_temperature:.0f} K")
print(f"Rms vibration, one component: {np.sqrt(mean_square)*1e3:.2f} pm")
print(f"Vibration factor, (1/4,1/2) intensity: {vibration_factor:.3f}")
print(f"Relativistic wavelength decrease: {relativistic_shift:.1e}")
print(f"Coupling in row J: {coupling_row:.0f} meV; "
      f"across rows K: {coupling_across:.0f} meV")
print(f"Reversed fraction, 80 K, dilute: {reversed_dilute(80.):.2e}")
print(f"Reversed fraction, 80 K, matrix: {reversed_transfer(80.):.2e}")
print(f"Dilute sum at 300 K (invalid if not small): "
      f"{reversed_dilute(300.):.2f}")
print("PASS")
```

Printed output:

```
Bulk lattice constant: 0.543 nm
1x1 mesh side a_s: 0.3840 nm
b = 2 pi/a_s: 16.364 1/nm
p(2x2) cell area: 4 a_s^2 = 0.5897 nm^2
p(2x2) reciprocal vectors (b): (0.5,0) (0,0.5)
p(2x2) visible, 0<=q<1 (b): (0,0) (0.5,0) (0.5,0.5)
p(2x2) dimers per cell: 2; dangling electrons: 4
c(4x2) cell area: 4 a_s^2 = 0.5897 nm^2
c(4x2) reciprocal vectors (b): (0.25,0.5) (0.25,-0.5)
c(4x2) visible, 0<=q<1 (b): (0,0) (0.25,0.5) (0.5,0) (0.75,0.5)
c(4x2) dimers per cell: 2; dangling electrons: 4
Two terraces, c(4x2) (b): (0,0) (0,0.5) (0.25,0.5) (0.5,0) (0.5,0.25) (0.5,0.75) (0.75,0.5)
Two terraces, p(2x2) (b): (0,0) (0,0.5) (0.5,0) (0.5,0.5)
Dimer length: 0.235 nm
Buckling height: 0.070 nm
Projected dimer length: 0.2243 nm
Electron energy: 50 eV
Electron wave number k: 36.23 1/nm
Electron wavelength: 0.1734 nm
(1/4,1/2) |g|: 9.148 1/nm; angle: 14.63 deg
(1/4,1/2) c(4x2) kinematic |F|^2 per dimer: 0.285 (one atom = 1)
(1/2,1/2) |g|: 11.571 1/nm; angle: 18.63 deg
(1/2,1/2) p(2x2) kinematic |F|^2 per dimer: 0.978 (one atom = 1)
(1/2,0) |g|: 8.182 1/nm; angle: 13.05 deg
(1/2,0) c(4x2) kinematic |F|^2 per dimer: 0.952 (one atom = 1)
Model s-wave phase shift: 1.0 rad
Inelastic mean free path: 0.5 nm
Double/single amplitude, c (1/4,1/2): 0.20
Double/single amplitude, p (1/2,1/2): 0.21
p (0,1/2)/(1/2,1/2) intensity, 5 deg x-tilt (nonzero, but size not converged): 0.003
Domain width: 9.98 nm
Spot full width at half maximum: 0.559 1/nm
Separation (1/4,1/2) to (1/2,1/2): 4.091 1/nm
Temperature: 80 K
Model Debye temperature: 400 K
Rms vibration, one component: 6.38 pm
Vibration factor, (1/4,1/2) intensity: 0.810
Relativistic wavelength decrease: 2.4e-05
Coupling in row J: 25 meV; across rows K: 1 meV
Reversed fraction, 80 K, dilute: 1.45e-06
Reversed fraction, 80 K, matrix: 1.45e-06
Dilute sum at 300 K (invalid if not small): 0.87
PASS
```
